Choosing a Gaussian basis for the exchange of hydrogenic donor pairs

**Definitions and conventions**

The setting discussed here is the Gaussian basis of a full configuration interaction (full CI) calculation: its smallest and largest exponents and its angular momenta. The target is the exchange splitting of two neutral donors,

J = E_triplet − E_singlet.

This is the whole splitting. In a spin Hamiltonian J S₁·S₂ the triplet lies at J/4 and the singlet at −3J/4, so J has the same meaning there.

The donors A and B are fixed unit charges at z = −R/2 and z = +R/2. The two electrons have isotropic effective mass m (in electron masses) and move in a medium of relative permittivity ε. In Hartree atomic units

H = −(1/2m)(∇₁² + ∇₂²) + (1/ε)[−1/r₁A − 1/r₁B − 1/r₂A − 1/r₂B + 1/r₁₂ + 1/R].

Put every length equal to (ε/m) times a new length. The kinetic term acquires (1/m)(m/ε)² = m/ε² and the potential (1/ε)(m/ε) = m/ε². The whole Hamiltonian is therefore m/ε² times that of two hydrogen atoms, and

J = Ha* j(R/a*), a* = (ε/m) bohr, Ha* = (m/ε²) hartree.

One hydrogen calculation thus serves every isotropic host. A Gaussian exponent α in scaled units becomes α/a*² in physical units. A direct calculation with m = 0.2583 and ε = 11.7 at R = 8a*, with the basis called sp below, reproduced the scaled J to within one part in 10⁴. Scaled units are used until silicon is treated.

**What full CI does with the basis**

From orthonormal orbitals p, q form the spatial pair functions

|pq±⟩ = N(|pq⟩ ± |qp⟩),

with the plus sign for the singlet and the minus sign for the triplet. N is 1/√2 for p ≠ q and 1/2 for p = q, a case that only the singlet has. An element of H between two such functions has four terms. Because H is unchanged when the electrons are exchanged, ⟨qp|H|sr⟩ = ⟨pq|H|rs⟩ and ⟨qp|H|rs⟩ = ⟨pq|H|sr⟩. The terms are equal in pairs:

⟨pq±|H|rs±⟩ = 2NN′[⟨pq|H|rs⟩ ± ⟨pq|H|sr⟩].

Both lowest states have zero angular momentum about the axis and are even under reflection in a plane containing it. Their dependence on the azimuths is through

cos m(φ₁−φ₂) = cos mφ₁ cos mφ₂ + sin mφ₁ sin mφ₂,

where m is now the axial quantum number. Pairs of real orbitals of the same type, cosine with cosine and sine with sine at equal m, are therefore sufficient. With 3 s and 2 p shells per donor at R = 6, both levels agreed with an independent determinant calculation to within 10⁻⁹ Ha.

Full CI removes the approximation in the two-electron expansion, but not that in the orbitals. Each level is an upper bound to its true value. Their difference is not bounded from either side, so a larger or smaller J is not by itself a better one.

**Where J comes from**

To see which part of the basis matters, write J as an integral over the region where the electrons change places. Take the volume Ω in which z₁ < z₂, and let D = ∂/∂z₁ − ∂/∂z₂. Multiply Hψ_t = E_tψ_t by ψ_s, multiply Hψ_s = E_sψ_s by ψ_t, subtract and integrate over Ω. The potentials cancel, and Green's theorem turns the kinetic terms into a surface integral. The outward normal on z₁ = z₂ = z is (ẑ₁ − ẑ₂)/√2 and the surface element is √2 dz d²ρ₁ d²ρ₂, so the roots cancel:

J ∫_Ω ψ_sψ_t = −½ ∫ dz d²ρ₁ d²ρ₂ [ψ_s Dψ_t − ψ_t Dψ_s].

Now define Φ₁ = (ψ_s + ψ_t)/√2 and Φ₂ = (ψ_s − ψ_t)/√2, with signs chosen so that Φ₁ has electron 1 near A and electron 2 near B. Then ψ_sψ_t = (Φ₁² − Φ₂²)/2. At large R, Φ₁ lies almost wholly in Ω and Φ₂ almost wholly outside, so the integral on the left tends to ½. The bracket equals Φ₂DΦ₁ − Φ₁DΦ₂, and hence

J = ∫ dz d²ρ₁ d²ρ₂ [Φ₁DΦ₂ − Φ₂DΦ₁].

In one dimension ψ_t vanishes on the surface and the second term of the earlier bracket drops out. On a one-dimensional grid with softened Coulomb forces and wells 6 bohr apart, the level difference and the surface expression both gave 8.210×10⁻⁴ Ha. The difference formulas obey the same summation by parts, so this agreement confirms signs and factors, not grid accuracy. The half-space overlap was 0.4998, which supports the limit ½.

Near the axis write

Φ₁ = χ exp(−r₁A − r₂B)/π.

The exponential changes fastest. Increasing z₁ takes electron 1 away from A, and decreasing z₂ takes electron 2 away from B, so DΦ₁ ≈ −2Φ₁. By exchange DΦ₂ ≈ +2Φ₂. Therefore

J ≈ 4 ∫ dz d²ρ₁ d²ρ₂ Φ₁Φ₂.

Exchange thus depends on a product of four orbital tails. If each is wrong by a factor f on the surface, J is wrong by f⁴.

**The asymptotic law**

The factor χ describes how the electrons respond to each other and to the other donor. Insert Φ₁ into the Schrödinger equation with energy −1, and use the hydrogen equation for each exponential. The remaining first derivatives are −∇₁ln φ_A·∇₁χ ≈ ∂χ/∂z₁ and −∇₂ln φ_B·∇₂χ ≈ −∂χ/∂z₂. Neglecting second derivatives of χ gives

D ln χ = 1/r₁B + 1/r₂A − 1/r₁₂ − 1/R.

Let s = z₁ + z₂, u = z₁ − z₂ and ρ = |ρ₁ − ρ₂|. Then D = 2∂/∂u, r₁B ≈ (R−s−u)/2 and r₂A ≈ (R+s−u)/2. Dividing by 2,

∂ln χ/∂u = 1/(R−s−u) + 1/(R+s−u) − 1/[2√(u²+ρ²)] − 1/(2R).

When one electron is at its own donor, the other sees a neutral atom, the right-hand side vanishes and χ = 1. At fixed s this occurs at u = −L, with L = R − |s|. Integrate from −L to the surface u = 0, taking s ≥ 0, so that R − s = L. The first term gives ln(2L/L) = ln 2 and the second ln[2R/(R+s)]. The third gives −½ asinh(L/ρ) ≈ −½ ln(2L/ρ), and the last −L/(2R). Negative s follows by symmetry:

χ = [4R/(R+|s|)] (ρ/2L)^(1/2) exp(−L/2R).

The factor ρ^(1/2) is the correlation hole: the electrons avoid passing at small transverse separation.

On the surface s = 2z. Expanding the distances to second order in the transverse coordinates,

r₁A + r₁B ≈ R + (ρ₁²/2)[1/(R/2+z) + 1/(R/2−z)] = R + βρ₁², β = 2R/(R²−s²),

and likewise for electron 2. Since Φ₁Φ₂ contains χ², one power of ρ must be integrated. With P = (ρ₁+ρ₂)/2 as a vector, ρ₁² + ρ₂² = 2P² + ρ²/2, and

∫ d²ρ₁ d²ρ₂ ρ exp[−β(ρ₁²+ρ₂²)]
= (π/2β) · 2π · (√π/4)(2/β)^(3/2)
= π^(5/2)/(√2 β^(5/2)).

Use dz = ds/2 and double the half-range s > 0:

J = (4/π²) e^(−2R) ∫₀ᴿ ds [16R²/(R+s)²] [e^(−L/R)/(2L)] [π^(5/2)/√2] [(R²−s²)/(2R)]^(5/2).

Set s = R(1−y), so that L = Ry, R+s = R(2−y) and R²−s² = R²y(2−y). The numerical factors are 4 · 16/(2√2) · 1/(4√2) = 4, leaving

J = C R^(5/2) e^(−2R),
C = 4√π ∫₀¹ e^(−y) y^(3/2) (2−y)^(1/2) dy = 1.637.

Numerical integration of the transport equation at R = 10⁴, without the logarithmic approximation, gave C = 1.636.

Typical transverse distances are of order √R. The neglected change of χ in D and the bending of the paths then give relative corrections of order R^(−1/2). At R = 8 this quantity is 0.35, with a coefficient not determined here. The law fixes the scale of J at such distances, but cannot certify a basis to one percent.

**Smallest exponent: the reach of the tail**

The integrand for C shows where the tails are needed. The logarithmic derivative of its weight is −1 + 3/(2y) − 1/[2(2−y)], which vanishes at y = 1, the midplane. At y = 0.5 the weight is still 0.263/0.368 = 0.71 of its maximum. There an electron is R(1−y/2) = 3R/4 from the farther donor. The tail therefore matters out to about 3R/4, not just at R/2.

Consider an s orbital made of Gaussians with positive coefficients. Its logarithmic decay rate is 2r times a weighted mean of the exponents, so it is at least 2α_min r. The true rate is close to 1. Beyond r = 1/(2α_min) the orbital necessarily falls too fast. Requiring this radius to be at least 3R/4 gives

α_min ≤ 2/(3R) in scaled units.

This is a guide to the slope of the orbital, not a strict condition on J. A slope slightly too steep near 3R/4 may cost little, and meeting the rule does not guarantee accuracy. At R = 10 it asks for α_min ≤ 0.067, and at R = 12 for 0.056. The basis used here has nine s exponents per donor, from 0.03 to 62.6, each 2.6 times the one before, and meets both.

A comparison at R = 10 shows the consequence. The four p shells were held fixed and two s functions were removed from each donor:

- Without the two tightest, the mean of the singlet and triplet levels rose by 1.3×10⁻³ Ha and J changed by 1.5 %.
- Without the two most diffuse, the mean rose by 8.3×10⁻³ Ha and J changed by −113 %.

The second energy change is about 6 times the first, but the change in J is about 75 times as large. The smallest remaining s exponent was 0.203, whose reach by the rule above is only 2.5. J even changed sign. That is a basis failure: the true ground state of this spin-independent two-electron Hamiltonian has no nodes and is therefore a singlet. A truncated basis need not preserve this ordering. The sign change also involves the p shells that were kept: in a basis of s shells alone, the same removal cuts J to about 1 % of its value but leaves it positive. The rule is also cautious near its threshold. Removing only the most diffuse s function leaves α_min = 0.078, above the 0.067 asked for, and changes J by only −0.5 %.

**Angular momentum: room for the correlation hole**

Shells of s type on the axis have m = 0, so their products cannot depend on φ₁ − φ₂. Yet the hole depends on

ρ² = ρ₁² + ρ₂² − 2ρ₁ρ₂ cos(φ₁−φ₂).

Higher shells are needed to describe it. They also polarize each atom, and the calculation does not separate the two effects. At R = 8, with the s set fixed:

- s: J = 3.130×10⁻⁵ Ha
- sp: 3.320×10⁻⁵ Ha
- spd: 3.469×10⁻⁵ Ha
- spdf: 3.511×10⁻⁵ Ha
- spd with midpoint functions: 3.528×10⁻⁵ Ha

The p exponents run from 0.05 to 0.88, the d exponents are 0.10 and 0.26, and the single f exponent is 0.20. The midpoint set has three s and two p shells. Successive angular shells raise J by 6.1, 4.5 and 1.2 %, while the midpoint set raises the spd value by 1.7 %. The last two enlargements were not combined and the f set is not saturated. They suggest a remaining basis error of a few percent in the spd value, without bounding it.

**Why the total energy is a poor guide**

At R = 8 the spd basis misses 8.8×10⁻⁵ Ha of the energy of two separate atoms, about 2.5 times J itself. Most of this error is common to singlet and triplet and cancels. The comparison at R = 10 shows such a cancellation: without the two tightest s functions the mean level rose by 1.3×10⁻³ Ha, yet J changed by only 1.5 %.

A physical shift cancels too. The mean of the two levels lies 3.6×10⁻⁵ Ha below two atoms in the same basis, as large as J. Between R = 10 and 12 this lowering falls as R to the power −6.2, close to the −6 of leading dispersion. Borrowing of the other donor's functions was not separated from it. The convergence of a binding curve is therefore no substitute for the convergence of J.

Cancellation also requires numerical precision. Rotating the orthonormal orbitals at R = 10 in the sp basis changed J by 3×10⁻¹⁴ Ha, far below the 2.9×10⁻⁸ Ha found at R = 12. This probes rounding after orthogonalization, not errors in the underlying integrals. In an iterative solver, the energy threshold must be small compared with the desired error in J, not with the total energy.

**Reading the comparison with theory**

The fixed spd basis gives:

- R = 6: J = 1.008×10⁻³ Ha, 1.14 times the asymptotic law
- R = 8: 3.469×10⁻⁵ Ha, 1.04 times
- R = 10: 1.048×10⁻⁶ Ha, 0.98 times
- R = 12: 2.91×10⁻⁸ Ha, 0.95 times

Removing R^(5/2) from the values at 8 and 10 leaves the decay rate

[ln(34.69/1.048) + 2.5 ln(10/8)]/2 = 2.03,

near the expected 2. This does not establish the power 5/2: using 3 instead would raise the rate by only 0.06.

The ratio must approach 1 at very large R, but here it passes through 1 and continues downward. Part of this fall is basis error, which grows with R. A larger basis, with 11 s, 5 p, 3 d and 1 f shells per donor and s, p and d functions at the midpoint, raises J by 1.8, 3.1 and 4.3 % at R = 8, 10 and 12, and the ratios become 1.06, 1.01 and 0.99. The listed values are therefore good to a few percent only. How much of the remaining fall belongs to the unknown correction to the law is not settled here. That correction may itself change sign with R, so a ratio below 1 is not by itself evidence of a poor basis. The near agreement at R = 10 is thus no proof of convergence. The sound procedure is to enlarge the basis at the largest R of interest with diffuse, angular and midpoint functions, separately and together, and to watch J itself. Stability against one kind of function does not show stability against the others.

**A silicon pair at 19 nm**

Take rough silicon values: transverse mass 0.19, longitudinal mass 0.92 and ε = 11.7. The isotropic mass is

m = 3/(2/0.19 + 1/0.92) = 0.258.

Then a* = 2.40 nm and Ha* = 51.4 meV. For R = 8a* = 19.2 nm,

J = 3.469×10⁻⁵ × 51.35 meV = 1.8 µeV,

or J/k_B = 21 mK. At 0.1 K and zero magnetic field the singlet population is 1/[1 + 3exp(−J/k_BT)] = 0.29, barely above the high-temperature value 0.25. A field splits the triplet and lowers this: at 0.1 T it is already 0.19.

Real shallow donors in silicon depart strongly from this model. Their binding energy is roughly 45 meV, against 25.7 meV here, mainly because the potential near the donor core is not a screened point charge. With the same mass, the decay length ħ/√(2mE) shrinks to 1.81 nm. The exponential part of J then falls by exp[−2R(1/1.81 − 1/2.40)], about 0.006, which would bring J to about 0.01 µeV. Changes in the prefactor are not included; with a short-range model core tuned to 45 meV, full CI gives a factor nearer 0.0035. Both figures hold for the isotropic mass only. The value of 1.8 µeV is therefore a result of the hydrogenic model, not a prediction for a device.

Mass anisotropy matters as well. An ellipsoidal variational donor binds by 29.6 meV. With this binding energy, the decay length ħ/√(2mE) is 2.60 nm for the light mass and 1.18 nm for the heavy mass, changing the exponential by factors of 3.5 and 7×10⁻⁸. Along a cubic axis four valleys present their light mass and two their heavy mass, so the light ones dominate the tail. With the light mass and the 45 meV binding together, the decay length is 2.11 nm and the exponential factor is 0.11, twenty times the isotropic 0.006. The core and mass corrections must therefore be taken together.

The six valleys also interfere. For a common isotropic envelope, the overlap of two donor tails carries the average of exp(ik·R) over the valley minima, and exchange carries its square:

F = [(cos k₀X + cos k₀Y + cos k₀Z)/3]².

With k₀ = 0.85(2π/a) and a = 0.543 nm, sites of one sublattice within 0.2 nm of the chosen R give F from 0 to 0.98, with mean 0.17. Moving a donor to a nearest site of its sublattice changes two of the coordinates by a/2, and so two of the phases by 0.85π. This can change J greatly at almost constant distance.

An oxide of permittivity 3.9, with its surface parallel to the pair and 10 nm from both donors, has a smaller effect in this estimate. The attraction of an electron to its ion's image varies by 0.30 meV between the donor and the midpoint. Treated as extra binding along the whole path, this lowers J by about 9 %. That overstates the effect of this term, because the variation grows from zero at the donor to its full value only at the midpoint. The images of the other donor's charges are left out.

InP is closer to the model's assumptions, having a single, nearly isotropic conduction valley. With rough values m = 0.08 and ε = 12.5, a* is 8.3 nm, and the same scaled pair has R = 66 nm and J = 0.48 µeV in the spd basis (0.49 in the larger one), without valley interference. The core correction for a particular donor would still have to be assessed.

The numerical output below gives the values in full.

Calculated quantities

```
1D grid: J from levels 8.20974e-04, surface 8.20974e-04 Ha
1D grid: half-space overlap 0.49983
asymptotic constant C, closed form: 1.63657
C from transport quadrature, R=1e4: 1.63639
s exponents: 0.03 0.078 0.203 0.527 1.37 3.56 9.27 24.1 62.6 bohr^-2
p exponents: 0.05 0.13 0.338 0.879
d exponents: 0.1 0.26
f exponent: 0.2
midpoint (l:exp): 0:0.1 0:0.3 0:0.9 1:0.15 1:0.45
R=8 bohr, basis s: J = 3.12963e-05 Ha
R=8 bohr, basis sp: J = 3.32040e-05 Ha
R=8 bohr, basis spd: J = 3.46884e-05 Ha
R=8 bohr, basis spdf: J = 3.51131e-05 Ha
R=8 bohr, basis spd+midpoint: J = 3.52792e-05 Ha
R=6 bohr, spd: J=1.0083e-03 Ha, asym=8.8671e-04 Ha, ratio=1.1371
R=8 bohr, spd: J=3.4688e-05 Ha, asym=3.3339e-05 Ha, ratio=1.0405
R=10 bohr, spd: J=1.0475e-06 Ha, asym=1.0667e-06 Ha, ratio=0.9820
R=12 bohr, spd: J=2.9135e-08 Ha, asym=3.0819e-08 Ha, ratio=0.9454
decay rate from R=8,10 after R^2.5: 2.0289 per bohr
R=8: singlet -0.999964953, triplet -0.999930265 Ha
two-atom energy error of the basis: 8.841e-05 Ha
R=8: mean level minus two atoms: -3.602e-05 Ha
decay power of mean shift, R=10 to 12: 6.23
R=10, sp basis, two s functions removed per donor:
  tightest: J change 1.50 %, mean level 1.30e-03 Ha
  most diffuse: J change -113.15 %, mean level 8.31e-03 Ha
rounding of J under orbital rotation: 2.8e-14 Ha
Si inputs: m_t=0.19, m_l=0.92, eps=11.7; m*=0.2583
Si: a*=2.397 nm, Ha*=51.35 meV, binding=25.68 meV
Si pair: R=19.17 nm, J=1.781 ueV
Si pair: J/kB = 20.67 mK
singlet population at 0.1 K: 0.2907
central cell: binding 45 meV (rough), decay length 1.810 nm, J tail factor 5.62e-03
anisotropic variational binding: 29.61 meV
light axis: length 2.602 nm, factor 3.54e+00
heavy axis: length 1.183 nm, factor 7.36e-08
valley inputs: lattice 0.543 nm, k0 = 0.85 (2pi/a)
valley factor, 5892 octant sites within 0.2 nm of R: min 0.0e+00, mean 0.169, max 0.984
oxide (eps 3.9) at 10 nm: image variation 0.302 meV, J change about -9.0 %
InP inputs: m*=0.08, eps=12.5; a*=8.27 nm, binding=6.97 meV
InP pair: R=66.1 nm, J=0.483 ueV
```
